# Order of detection and order of formation in a silicide reaction: a program that tests the result

```python
"""
Result under test: in the stack M | M2Si | MSi | Si the order in which
diffraction detects the two silicides need not be their order of formation.
Under diffusion control x1/x2 tends to r, the positive root of
    2 r^2 + (omega - rho) r - omega rho = 0,
and MSi is seen first exactly when r < h1/h2 (thresholds well above the
early thicknesses), even if M2Si formed first.
Here a phase counts as detected, or seen, only once its thickness reaches h.
For the counting model below, a 10 s frame then misses the peak with a
probability of about 0.1 %. Single frames can show a peak much earlier, and
M2Si sometimes before MSi, so the detection times depend on this rule.

Symbols: 1 = M2Si, 2 = MSi; x thickness (nm); om volume per formula unit
(nm^3); g formation free energy per formula unit (eV); G drop of the metal
chemical potential across a layer (eV); a = flux times thickness
(1/(nm s)); rho = a1/a2; omega = om1/om2; h detection threshold (nm);
ell1 length equivalent to an interface barrier of M2Si (nm).
Model parameters are round values chosen for illustration.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, fsolve, minimize_scalar
from scipy.special import sici
from scipy.stats import norm, poisson


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def fixed_ratio(rho, omega):
    return (rho - omega + np.sqrt((rho - omega)**2 + 8*omega*rho)) / 4


def parabolic_constant(a1, a2, om1, om2):
    rho = a1 / a2
    return 2*om2*a2*(2 - rho/fixed_ratio(rho, om1/om2))


def evolve(start, duration, model, events=None, ell1=0.0):
    a1, a2, om1, om2 = model

    def velocity(t, x):
        j1, j2 = a1/(x[0] + ell1), a2/x[1]
        return [om1*(j1 - j2), om2*(2*j2 - j1)]
    sol = solve_ivp(velocity, (0, duration), start, method="LSODA",
                    rtol=1e-10, atol=1e-12, events=events, dense_output=True)
    assert sol.success
    return sol


def crossing(index, level, direction=1, terminal=False):
    def event(t, x):
        return x[index] - level
    event.direction = direction
    event.terminal = terminal
    return event


# ---- element balance, including transport of silicon, and energy release
J1, J2, S1, S2, v1, v2, ga, gb = sp.symbols("J1 J2 S1 S2 v1 v2 ga gb")
rates = sp.solve([2*v1 + v2 - (J1 + 2*S1), v1 + v2 - (J2 + S2)], [v1, v2])
eff1, eff2 = J1 + 2*S1, J2 + S2
assert sp.expand(rates[v1] - (eff1 - eff2)) == 0
assert sp.expand(rates[v2] - (2*eff2 - eff1)) == 0
mu_m, mu_si = sp.symbols("mu_m mu_si")
inner = sp.solve([2*mu_m + mu_si - ga, mu_m + mu_si - gb], [mu_m, mu_si])
drop1, drop2 = -inner[mu_m], inner[mu_m] - gb
release = -(ga*rates[v1] + gb*rates[v2])
assert sp.expand(release - eff1*drop1 - eff2*drop2) == 0

# ---- steady flux when mobility varies strongly with chemical potential
cells = 60


def link_flux(inside):
    mu = np.concatenate(([3.0], inside, [0.0]))
    return np.exp((mu[:-1] + mu[1:])/2)*(mu[:-1] - mu[1:])*cells


profile = fsolve(lambda m: np.diff(link_flux(m)),
                 np.linspace(3, 0, cells + 1)[1:-1])
fluxes = link_flux(profile)
assert np.ptp(fluxes) < 1e-5*np.mean(fluxes)
assert abs(np.mean(fluxes)/quad(np.exp, 0, 3)[0] - 1) < 1e-3

# ---- model parameters
T = 700.0
kT = const.k*T/const.e
om1, om2, om_metal = 0.033, 0.022, 0.011
g1, g2 = -1.2, -1.0
G1 = float(drop1.subs({ga: g1, gb: g2}))
G2 = float(drop2.subs({ga: g1, gb: g2}))
assert G1 > 0 and G2 > 0
D0, Q = 1e11, 1.8
D = D0*np.exp(-Q/kT)
a1 = (2/om1)*D*G1/kT
a2 = (1/om2)*D*G2/kT
model = (a1, a2, om1, om2)
rho, omega = a1/a2, om1/om2
r = fixed_ratio(rho, omega)
k2 = parabolic_constant(*model)
lam = np.sqrt((omega - rho)**2 + 8*omega*rho)/(2*r - rho)
assert rho/2 < r < rho

# ---- decay exponent of early memory, from integrated trajectories
near = evolve([1.001*r, 1.0], 20/k2, model, [crossing(1, 1.5, 1, True)])
end = near.y_events[0][0]
measured = -np.log(abs(end[0]/end[1] - r)/(0.001*r))/np.log(1.5)
assert abs(measured/lam - 1) < 0.02

# ---- order of detection for cases on both sides of the criterion
for p, w, ha, hb in [(1/3, 1.5, 20, 20), (3, 1.5, 20, 20),
                     (3, 1.5, 60, 20), (0.1, 1.5, 5, 100)]:
    trial = (p, 1.0, w, 1.0)
    ratio = fixed_ratio(p, w)
    span = 1.5*max(hb, ha/ratio)**2/parabolic_constant(*trial)
    run = evolve([1.0, 0.5], span, trial, [crossing(0, ha), crossing(1, hb)])
    ta, tb = run.t_events[0][0], run.t_events[1][0]
    assert (tb < ta) == (ratio < ha/hb)
    assert abs(ta/tb/(ha/(ratio*hb))**2 - 1) < 0.03

# ---- detection threshold: counting statistics and thin-layer broadening
wavelength, theta, half_deg = 0.154, np.radians(22), 0.5
window = 2*np.pi*np.cos(theta)/wavelength*np.radians(half_deg)
signal, background, dwell, level = 4.0, 20.0, 10.0, 3.0


def window_fraction(x):
    u = window*x/2
    return 2/np.pi*(sici(2*u)[0] - np.sin(u)**2/u)


def needed(time):
    return level**2 + 2*level*np.sqrt(background*time)


planes, spacing = 25, 0.2
lattice_sum = quad(lambda q: abs(np.exp(1j*q*spacing*np.arange(planes)).sum())**2,
                   -window, window)[0]/(2*np.pi*planes/spacing)
assert abs(lattice_sum/window_fraction(planes*spacing) - 1) < 0.01
B = background*dwell
cut = B + level*np.sqrt(B)
false_alarm = poisson.sf(cut, B)
miss = poisson.cdf(cut, B + needed(dwell))
# Poisson skewness and integer counts shift the Gaussian tail moderately
for chance in (false_alarm, miss):
    assert 0.4 < chance/norm.sf(level) < 2.5
h = brentq(lambda x: signal*x*window_fraction(x)*dwell - needed(dwell), 0.1, 50)

# ---- history A: M2Si alone, then MSi; history B: MSi alone, then M2Si
x_alone = 3.0
a_alone1 = (2/om1)*D*(-g1/2)/kT
a_alone2 = (1/om2)*D*(-g2)/kT
tA = x_alone**2/(om1*a_alone1)
tB = x_alone**2/(2*om2*a_alone2)
# explicit sum over small batches of metal atoms crossing the single layer
steps = 3000
mid = (np.arange(steps) + 0.5)*x_alone/steps
sumA = np.sum(2*(x_alone/steps/om1)*mid/a_alone1)
sumB = np.sum((x_alone/steps/om2)*mid/a_alone2)
assert abs(sumA/tA - 1) < 1e-6 and abs(sumB/tB - 1) < 1e-6
assert x_alone < h
seed2, seed1 = 0.5, 0.6
startA = [x_alone - seed2*om1/(2*om2), seed2]
startB = [seed1, x_alone - seed1*om2/om1]
span = 1.5*(h/r)**2/k2
seen = [crossing(0, h), crossing(1, h)]
runA, runB = evolve(startA, span, model, seen), evolve(startB, span, model, seen)
A1, A2 = tA + runA.t_events[0][0], tA + runA.t_events[1][0]
B1, B2 = tB + runB.t_events[0][0], tB + runB.t_events[1][0]
hidden = runA.y_events[1][0][0]
at_late = runA.y_events[0][0]
thinnest = runA.sol(np.linspace(0, A2 - tA, 4000))[0].min()
gapA, gapB = A1 - A2, B1 - B2
gap_law = h**2/k2*(1/r**2 - 1)
assert A2 < A1 and B2 < B1 and hidden < h
assert abs(gapA/gapB - 1) < 0.02 and abs(gapA/gap_law - 1) < 0.03
film = 30.0
used = om_metal*(2*at_late[0]/om1 + at_late[1]/om2)
assert used < film

# ---- counting time that reveals the hidden layer in a quenched sample
hidden_rate = signal*hidden*window_fraction(hidden)
reveal = brentq(lambda t: hidden_rate*t - needed(t), 1, 1e6)

# ---- thin metal film: M2Si forms first and never reaches the threshold h
film_limit = om_metal*(2*h/om1 + h/(r*om2))
thin = 8.0


def metal_gone(t, x):
    return 2*x[0]/om1 + x[1]/om2 - thin/om_metal


metal_gone.terminal = True
runT = evolve(startA, span, model, [metal_gone])
peak1, peak2 = runT.y_events[0][0]
t_gone = tA + runT.t_events[0][0]
assert thin < film_limit
assert abs(peak1/(h*thin/film_limit) - 1) < 0.01
highest = runT.sol(np.linspace(0, t_gone - tA, 4000))[0].max()
assert max(highest, x_alone) < h
tail = solve_ivp(lambda t, x: [-om1*a2/x[1], 2*om2*a2/x[1]], (0, span),
                 [peak1, peak2], rtol=1e-10, atol=1e-12,
                 events=[crossing(0, 0.0, -1, True)])
t_tail = tail.t_events[0][0]
final2 = thin*om2/om_metal
assert abs(t_tail/((final2**2 - peak2**2)/(4*om2*a2)) - 1) < 1e-4
assert abs(tail.y_events[0][0][1]/final2 - 1) < 1e-4

# ---- interface barrier: a thin M2Si layer can be removed
ell_big, ell_small = 3.0, 0.3
x2_return = ell_big/rho
for factor, survives in [(0.8, False), (1.2, True)]:
    probe = evolve([0.01, factor*x2_return], 20.0, model,
                   [crossing(0, 0.0, -1, True)], ell_big)
    assert (len(probe.t_events[0]) == 0) == survives
lost = evolve(startA, span, model, [crossing(0, 0.0, -1, True)], ell_big)
assert len(lost.t_events[0]) == 1
x2_lost = lost.y_events[0][0][1]
assert x2_lost < h < x2_return
kept = evolve(startA, span, model, [crossing(0, 0.0, -1, True),
                                  crossing(1, h)], ell_small)
assert len(kept.t_events[0]) == 0
hidden_barrier = kept.y_events[1][0][0]

# ---- sizes of other neglected effects
hop = 0.25
u1, u2 = G1*hop/(2*kT*hidden), G2*hop/(2*kT*h)
hop1, hop2 = np.sinh(u1)/u1 - 1, np.sinh(u2)/u2 - 1
ramp = 1.0
t_ramp = quad(lambda temp: np.exp(-Q*const.e/const.k*(1/temp - 1/T))/ramp,
              300, T, points=[600])[0]
x_ramp = np.sqrt(om1*a_alone1*t_ramp)
assert abs(A2 - B2) < t_ramp
absorb = 1 - np.exp(-2*3e-4*film/np.sin(theta))
gamma = 1.0
x_cap = gamma*om1/G1
assert thinnest > x_cap


def barrier(drive):
    top = minimize_scalar(lambda s: -(4*np.pi*s*s*gamma - 4*np.pi/3*s**3*drive),
                          bounds=(0, 3*gamma/drive), method="bounded")
    formula = 16*np.pi*gamma**3/(3*drive**2)
    assert abs(-top.fun/formula - 1) < 1e-4
    return formula


bar2, bar1, bar3 = barrier(G2/(2*om2)), barrier(G1/om1), barrier(0.05/0.039)

# ---- numbers for the text
print(f"T {T:.0f} K; kT {kT:.5f} eV; D0 {D0:.1e} nm2/s; Q {Q} eV")
print(f"volumes M2Si, MSi, M: {om1}, {om2}, {om_metal} nm3")
print(f"formation free energies M2Si, MSi: {g1}, {g2} eV")
print(f"drives G1, G2: {G1:.3f}, {G2:.3f} eV")
show("diffusivity in both layers", D, "nm2/s")
print(f"a1, a2: {a1:.4f}, {a2:.4f} 1/(nm s)")
print(f"rho {rho:.4f}; omega {omega:.4f}; fixed ratio r {r:.4f}")
print(f"k2 {k2:.4f} nm2/s; memory exponent {lam:.3f}, measured {measured:.3f}")
print(f"wavelength {wavelength} nm; Bragg angle 22 deg; half-window {half_deg} deg")
show("half-window in wavevector", window, "1/nm")
print(f"signal {signal} counts/(s nm); background {background} counts/s")
print(f"frame {dwell} s; error level k {level}")
show("net counts needed per frame", needed(dwell), "counts")
print(f"false alarm {false_alarm:.5f}; miss {miss:.5f} (probabilities)")
print(f"threshold h {h:.3f} nm; window fraction there {window_fraction(h):.3f}")
show("net counts from 3 nm M2Si", signal*x_alone*window_fraction(x_alone)*dwell,
     "counts")
print(f"A: M2Si alone reaches {x_alone} nm at {tA:.1f} s")
print(f"A: start with both, x1, x2: {startA[0]:.3f}, {startA[1]:.3f} nm")
print(f"A: MSi reaches h at {A2:.1f} s; M2Si reaches h at {A1:.1f} s")
print(f"A: thinnest M2Si {thinnest:.3f} nm; when MSi reaches h {hidden:.3f} nm")
print(f"A: MSi thickness when M2Si reaches h {at_late[1]:.2f} nm")
print(f"B: MSi alone reaches {x_alone} nm at {tB:.1f} s")
print(f"B: start with both, x1, x2: {startB[0]:.3f}, {startB[1]:.3f} nm")
print(f"B: MSi reaches h at {B2:.1f} s; M2Si reaches h at {B1:.1f} s")
print(f"detection gap A, B, law: {gapA:.1f}, {gapB:.1f}, {gap_law:.1f} s")
show("clock shift of MSi detection, A minus B", A2 - B2, "s")
show("ideal ratio of detection times", 1/r**2)
print(f"metal film {film} nm; used when M2Si reaches h {used:.2f} nm")
show("hidden-layer signal rate", hidden_rate, "counts/s")
show("hidden signal / background", 100*hidden_rate/background, "%")
show("counting time to reveal it after quench", reveal, "s")
show("film thickness below which M2Si never reaches h", film_limit, "nm")
print(f"thin film {thin} nm: metal gone at {t_gone:.1f} s")
print(f"thin film then: M2Si {peak1:.3f} nm, MSi {peak2:.3f} nm")
print(f"thin film: M2Si gone at {t_gone + t_tail:.1f} s; MSi {final2:.2f} nm")
print(f"barrier length {ell_big} nm: M2Si lost when MSi is {x2_lost:.3f} nm")
show("same barrier: M2Si can return when MSi exceeds", x2_return, "nm")
print(f"barrier length {ell_small} nm: hidden M2Si {hidden_barrier:.3f} nm")
print(f"hop length {hop} nm; flux excess when MSi reaches h, M2Si, MSi: {100*hop1:.2f}, {100*hop2:.2f} %")
print(f"ramp {ramp} K/s: equals {t_ramp:.1f} s at T; M2Si grown {x_ramp:.2f} nm")
show("absorption loss through metal film (3e-4 per nm)", 100*absorb, "%")
print(f"interface energy {gamma} eV/nm2: least M2Si thickness {x_cap:.3f} nm")
print(f"nucleation barrier MSi at M2Si/Si: {bar2:.3f} eV")
print(f"nucleation barrier M2Si at M/MSi: {bar1:.3f} eV")
print(f"nucleation barrier MSi2 (drive 0.05 eV, 0.039 nm3): {bar3:.2f} eV")
print("tests ok")
```

Output:

```
T 700 K; kT 0.06032 eV; D0 1.0e+11 nm2/s; Q 1.8 eV
volumes M2Si, MSi, M: 0.033, 0.022, 0.011 nm3
formation free energies M2Si, MSi: -1.2, -1.0 eV
drives G1, G2: 0.200, 0.800 eV
diffusivity in both layers: 0.01098 nm2/s
a1, a2: 2.2062, 6.6186 1/(nm s)
rho 0.3333; omega 1.5000; fixed ratio r 0.2872
k2 0.2444 nm2/s; memory exponent 9.606, measured 9.601
wavelength 0.154 nm; Bragg angle 22 deg; half-window 0.5 deg
half-window in wavevector: 0.3301 1/nm
signal 4.0 counts/(s nm); background 20.0 counts/s
frame 10.0 s; error level k 3.0
net counts needed per frame: 93.85 counts
false alarm 0.00176; miss 0.00104 (probabilities)
threshold h 4.897 nm; window fraction there 0.479
net counts from 3 nm M2Si: 36.82 counts
A: M2Si alone reaches 3.0 nm at 41.2 s
A: start with both, x1, x2: 2.625, 0.500 nm
A: MSi reaches h at 116.8 s; M2Si reaches h at 1208.0 s
A: thinnest M2Si 1.164 nm; when MSi reaches h 1.418 nm
A: MSi thickness when M2Si reaches h 17.05 nm
B: MSi alone reaches 3.0 nm at 24.7 s
B: start with both, x1, x2: 0.600, 2.600 nm
B: MSi reaches h at 97.1 s; M2Si reaches h at 1188.6 s
detection gap A, B, law: 1091.2, 1091.5, 1091.5 s
clock shift of MSi detection, A minus B: 19.71 s
ideal ratio of detection times: 12.12
metal film 30.0 nm; used when M2Si reaches h 11.79 nm
hidden-layer signal rate: 0.8406 counts/s
hidden signal / background: 4.203 %
counting time to reveal it after quench: 1040 s
film thickness below which M2Si never reaches h: 11.79 nm
thin film 8.0 nm: metal gone at 566.0 s
thin film then: M2Si 3.323 nm, MSi 11.570 nm
thin film: M2Si gone at 775.7 s; MSi 16.00 nm
barrier length 3.0 nm: M2Si lost when MSi is 4.531 nm
same barrier: M2Si can return when MSi exceeds: 9 nm
barrier length 0.3 nm: hidden M2Si 1.136 nm
hop length 0.25 nm; flux excess when MSi reaches h, M2Si, MSi: 1.43, 1.92 %
ramp 1.0 K/s: equals 22.0 s at T; M2Si grown 2.19 nm
absorption loss through metal film (3e-4 per nm): 4.691 %
interface energy 1.0 eV/nm2: least M2Si thickness 0.165 nm
nucleation barrier MSi at M2Si/Si: 0.051 eV
nucleation barrier M2Si at M/MSi: 0.456 eV
nucleation barrier MSi2 (drive 0.05 eV, 0.039 nm3): 10.19 eV
tests ok
```
